# Which velocity belongs in the Klemens isotope rate for silicon?

**Question**

I am estimating how strongly natural isotope disorder scatters longitudinal acoustic phonons in silicon. The Klemens rate is

$$\frac1\tau=\frac{V_0\Gamma\omega^4}{4\pi v^3},$$

with $V_0$ the volume per atom and $\Gamma$ the mass variance. I have been inserting $v_L$ for longitudinal and $v_T$ for transverse phonons, since each branch has its own velocity. A colleague says that all branches must share one $v$, defined by $3/v^3=1/v_L^3+2/v_T^3$. Why should a longitudinal phonon care about the transverse velocity, and how large is my error for a 2 THz phonon at low temperature?

**Answer**

Your colleague is right for phonons of equal frequency, within isotropic elasticity. The factor $1/v^3$ counts the states into which the phonon can scatter, and most of those are transverse. A classical calculation shows this with every factor in place.

**A wrong mass acts as an antenna**

Let atom $i$ have mass $M+\Delta M_i$, where $M$ is the mean mass. Its harmonic equation of motion can be written

$$M\ddot{\mathbf u}_i=-(\Phi\mathbf u)_i-\Delta M_i\,\ddot{\mathbf u}_i ,$$

where $\Phi$ is the force-constant matrix. In a wave of frequency $\omega$, $\ddot{\mathbf u}_i=-\omega^2\mathbf u_i$. The last term is therefore a point force of amplitude $F_i=|\Delta M_i|\,\omega^2A_i$ in a perfect crystal, $A_i$ being the displacement amplitude. To leading order in $\Delta M/M$, $A_i$ is that of the incoming wave.

The masses are assumed uncorrelated. Interference between two different sites is proportional to $\Delta M_i\Delta M_j$, which averages to zero because $\langle\Delta M\rangle=0$. The radiated powers therefore add.

**Power radiated by one force**

Expand the motion in real normal modes, normalized so that the kinetic energy is $\tfrac12\sum_k\dot Q_k^2$. A force switched on at $t=0$ drives each mode:

$$\ddot Q_k+\omega_k^2Q_k=f_k\cos\omega t,\qquad Q_k=\frac{f_k(\cos\omega t-\cos\omega_kt)}{\omega_k^2-\omega^2}.$$

Put $\Delta=\omega_k-\omega$. Near resonance $\omega_k^2-\omega^2\approx2\omega\Delta$, and the difference of cosines is approximately $2\sin(\omega t)\sin(\Delta t/2)$. The oscillation amplitude is thus $f_k\sin(\Delta t/2)/(\omega\Delta)$, and the mode energy is

$$E_k=\frac{\omega^2}{2}\left[\frac{f_k\sin(\Delta t/2)}{\omega\Delta}\right]^2=\frac{f_k^2\sin^2(\Delta t/2)}{2\Delta^2}.$$

Since $\int\sin^2(\Delta t/2)\,\Delta^{-2}d\Delta=\pi t/2$, the energy grows linearly in time when the modes are dense, and

$$P=\frac{\pi}{4}\sum_kf_k^2\,\delta(\omega_k-\omega).$$

Silicon has two atoms per primitive cell. Let $\mathbf e_k(\sigma)$ be the polarization at site $\sigma$, with $\sum_\sigma|\mathbf e_k(\sigma)|^2=1$. For $N_c$ cells in a crystal of volume $V$ and density $\rho$, we have $M=\rho V_0$ and $V=2N_cV_0$, so $MN_c=\rho V/2$. Averaged over the two standing waves made from $\mathbf k$ and $-\mathbf k$, a force along the unit vector $\hat{\mathbf f}$ at site $\sigma$ gives

$$f_k^2=\frac{F^2|\hat{\mathbf f}\cdot\mathbf e_k(\sigma)|^2}{MN_c}=\frac{2F^2|\hat{\mathbf f}\cdot\mathbf e_k(\sigma)|^2}{\rho V}.$$

Now symmetry enters. Let $D(\omega)$ be the density of states of all branches, per volume and angular frequency. The two sites are equivalent, so each carries half of the total weight $D$. The tetrahedral symmetry of each site makes the polarization sum isotropic, so each Cartesian direction gets a third of that half:

$$\frac1V\sum_k|\hat{\mathbf f}\cdot\mathbf e_k(\sigma)|^2\delta(\omega_k-\omega)=\frac{D}{6},\qquad P=\frac{\pi}{4}\cdot\frac{2F^2}{\rho}\cdot\frac D6=\frac{\pi F^2D}{12\rho}.$$

The direction of the force has dropped out, and with it the polarization of the incoming phonon. If the atom moves on an ellipse, its two quadrature components radiate independently, and $F^2$ is the sum of their squares.

**From power to rate**

With $\Gamma=\langle\Delta M^2\rangle/M^2$, a cell loses the power $\sum_\sigma\Gamma M^2\omega^4A_\sigma^2\,\pi D/(12\rho)$. The wave energy in that cell is $\sum_\sigma\tfrac12M\omega^2A_\sigma^2$. The amplitudes cancel in the ratio:

$$\frac1\tau=\frac{\pi\Gamma M\omega^2D}{6\rho}=\frac{\pi}{6}V_0\Gamma\omega^2D(\omega).$$

Here $\tau$ is the lifetime of the energy, not of the amplitude. This leading-order result does not require long waves.

For long waves in an isotropic medium, branch $j$ has $q^3/(6\pi^2)$ modes per volume below wavevector $q=\omega/v_j$. Differentiating $\omega^3/(6\pi^2v_j^3)$ with respect to $\omega$ and adding one longitudinal and two transverse branches gives

$$D=\frac{\omega^2}{2\pi^2}\left(\frac1{v_L^3}+\frac2{v_T^3}\right)=\frac{3\omega^2}{2\pi^2v^3}.$$

Inserting this into the rate returns $V_0\Gamma\omega^4/(4\pi v^3)$ with the shared $v$.

The sharing holds at equal frequency. At equal wavevector $\omega_j=v_jq$, and the longitudinal rate is larger by $(v_L/v_T)^4$.

**What the own-velocity rule leaves out**

The longitudinal final states have $\mathbf e$ along their direction of travel, so $(\hat{\mathbf f}\cdot\mathbf e)^2$ averages to $1/3$. The two transverse branches together receive the remaining $2/3$. The longitudinal share of the scattering is therefore

$$\frac{1/(3v_L^3)}{1/(3v_L^3)+2/(3v_T^3)}=\frac1{1+2R},\qquad R=\left(\frac{v_L}{v_T}\right)^3 .$$

Your rule multiplies the longitudinal rate by

$$\frac{v^3}{v_L^3}=\frac{3}{1+2R}.$$

This is three times the true longitudinal-to-longitudinal part, with conversion into transverse waves missing. It would be correct for a scalar wave: there the polarization factor is 1 instead of $1/3$, and one branch supplies all the final states.

For transverse phonons the corresponding factor is $3R/(1+2R)$. Both factors equal 1 when $v_L=v_T$. For $R\to\infty$ the longitudinal one tends to zero and the transverse one to $3/2$.

**Numbers for silicon**

I take rough typical values: $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$ GPa, and a lattice constant of 0.543 nm. The natural isotope mixture gives $\Gamma=2.00\times10^{-4}$, and $V_0=0.0200$ nm³. Along [100], $v_L=\sqrt{C_{11}/\rho}=8.44$ km/s and $v_T=\sqrt{C_{44}/\rho}=5.86$ km/s. Then $R=2.99$, the shared velocity is $v=6.37$ km/s, and

$$\frac{v^3}{v_L^3}=\frac3{1+2(2.99)}=0.43 .$$

Within this two-velocity formula, your longitudinal rate is too small by a factor of 2.3, your transverse rate is 29% too large, and only 14% of the longitudinal phonon's scattering stays longitudinal. Elastic anisotropy, treated below, changes all three figures.

At 2 THz, $\omega=2\pi\times2$ ps⁻¹. Since 1 km/s equals 1 nm/ps,

$$\frac1\tau=\frac{0.0200\times2.00\times10^{-4}\times(4\pi)^4}{4\pi\times6.37^3}\ \text{ps}^{-1}\approx31\ \mu\text{s}^{-1}.$$

The lifetime is about 33 ns, against 76 ns with $v_L^3$. The branch's own velocity does belong in the mean free path $\ell=v_L\tau$, because it says how far the phonon travels before it scatters. This gives about 270 µm, against 640 µm from your rule.

In a wafer 0.5 mm thick, the surfaces also limit the path. As a rough rule for diffuse surfaces, add the inverse lengths: $1/\ell_{\rm tot}=1/\ell+1/(500\ \mu\text{m})$. The result is about 180 µm, against 280 µm, so within the two-velocity formula your rule overestimates the path by about 60%. In a film much thinner than $\ell$, the surface term dominates this sum and the isotope error hardly shows in it. For heat flow along the film the rule is too simple: phonons travelling nearly parallel to the surfaces still feel $\ell$, so the error fades only slowly as the film gets thinner.

**Elastic anisotropy makes the longitudinal error larger**

Silicon is not elastically isotropic. The rate is still shared, but $3/v^3$ becomes the average of $\sum_j1/v_j^3$ over all directions. With the same elastic constants this lowers $v$ to 5.90 km/s and raises the rate by 26%, to 39 µs⁻¹. Low-temperature constants (about 167.7, 65.0 and 80.4 GPa) shift these to 5.92 km/s and 38 µs⁻¹, a change of about 1% in the rate. The longitudinal mean free path along [100] becomes about 220 µm.

The factor by which the own-velocity rule underestimates the longitudinal rate now depends on the direction of travel, because $v_L$ does:

- [100]: $v_L=8.44$ km/s, factor 2.9
- [110]: $v_L=9.15$ km/s, factor 3.7
- [111]: $v_L=9.37$ km/s, factor 4.0

So 2.3 is the answer within the two-velocity formula, and about 3 to 4 is the better elastic estimate for silicon along these axes. Transverse dispersion, estimated below, raises it further at 2 THz. The average share of longitudinal scattering that stays longitudinal falls from 14% to about 9%.

The transverse error depends on direction too. Along [100] it nearly vanishes, because $v_T=5.86$ km/s is close to the shared 5.90 km/s. The slow transverse branch along [110] has $v=\sqrt{(C_{11}-C_{12})/(2\rho)}=4.68$ km/s, and there the own-velocity rule overestimates the rate by a factor of 2.0.

**Does the sharing survive in a discrete lattice?**

I tested it by following waves in time through a diamond-lattice model of 11,664 atoms, with masses randomly 20% above or below the mean. At equal frequency, the fast acoustic branch decayed at 0.94 times the general rate and the slow branches at 0.89 times, both inside the 20% tolerance set for this finite sample. Their ratio was 1.06, whereas the own-velocity rule predicts 0.33 with the [100] sound velocities, and about 0.12 with the phase velocities of the waves actually followed. With the sound velocity matched to silicon, the test frequency corresponds to about 5 THz, where the slow branches are strongly dispersive. The test therefore bears on the general rate, not on the 2 THz numbers. I have not separated sampling scatter from higher-order effects in the remaining differences.

The crystal symmetry matters. Doubling $C_{33}$ alone, which makes the elastic medium tetragonal, gives a polarization sum along $z$ that is only 0.65 times that along $x$. The rate then depends on polarization.

**When this matters in real silicon**

At 20 K the chosen phonon has $\hbar\omega/k_BT=4.8$, so it is thermally excited, though weakly. The other corrections are smaller than the longitudinal error, though dispersion is not negligible:

- *Transverse dispersion.* If the transverse branches follow $\omega=v_Tq(1-bq^2)$ and level off near a rough 4.5 THz, the density of states raises the two-velocity rate by about 15%. The estimate is sensitive to that input: a plateau at 3.4 THz, closer to the zone-boundary value along [111], gives about 30%. This acts in the same direction as anisotropy.
- *Anharmonicity at 20 K.* Rough coefficients give about 3 µs⁻¹ for spontaneous decay and 0.3 µs⁻¹ for umklapp scattering, both well below the isotope rate. Normal (momentum-conserving) processes with thermal phonons are not included here; rough estimates put them at a few µs⁻¹, also well below it.
- *Next order in the mass deviation.* The extra force also moves its own atom. In a Debye estimate this changes the local amplitude by about $3(\Delta M/M)(\omega/\omega_D)^2$, with $\omega_D$ the Debye frequency, and the power by twice that. For the heaviest isotope this is about 0.8%. The flat transverse branches of silicon make the local response softer than in the Debye model, so the actual correction is probably somewhat larger.

Room temperature is different. The same rough umklapp expression gives about 6000 µs⁻¹ at 300 K, but this coefficient is uncertain by a factor of about two, and at this frequency much of the anharmonic rate comes from normal processes. The anharmonic rate is of order 100 times the isotope rate, so for this phonon the choice of $v$ barely changes the total. The error matters most in cold, fairly pure crystals large enough that the surfaces do not dominate. The numerical output below lists the inputs and the main results.

## Computed values

```
Inputs C11, C12, C44: 166, 64, 80 GPa
Lattice constant: 0.543 nm; volume per atom: 0.02001 nm^3
Isotope fractions: 92.2, 4.7, 3.1 %
Isotope masses: 27.98, 28.98, 29.97 u
Mean mass: 28.089 u; density: 2331 kg/m^3
Mass variance Gamma: 2.002e-04
vL [100]: 8.440 km/s; vT [100]: 5.859 km/s
(vL/vT)^3: 2.989; shared v: 6.370 km/s
Own-velocity / correct rate, L: 0.430
Correct / own-velocity rate, L: 2.326
Own-velocity / correct rate, T: 1.285
Share of L->L: 14.3 %; L->T: 85.7 %
--- tests ---
Tetragonal control, zz/xx of tensor: 0.646
Low-frequency count, lattice/elastic: 1.0060
Random-mass lattice: 11664 atoms, mass deviation +-0.2
Test frequency: 0.70 lattice units; 8 modes
Decay of fast branch / formula: 0.941
Decay of slow branches / formula: 0.889
Decay fast/slow: 1.059; own-velocity rule: 0.335
--- example ---
Frequency: 2.0 THz; temperature: 20 K; wafer: 0.5 mm
hbar w / kT: 4.80
Isotope rate, correct: 30.76 per us; own vL: 13.23 per us
Lifetime, correct: 32.5 ns; own vL: 75.6 ns
Mean free path, correct: 274 um; own vL: 638 um
Path with wafer limit, correct: 177 um; own vL: 280 um
Path overestimate with wafer limit: 58 %
--- elastic anisotropy ---
Shared v, all directions: 5.899 km/s
Isotope rate: 38.73 per us; lifetime: 25.8 ns
Mean free path along [100]: 218 um
Rate, anisotropic / two-velocity: 1.259
[100]: vL 8.440 km/s; correct/own-velocity rate 2.93
[110]: vL 9.147 km/s; correct/own-velocity rate 3.73
[111]: vL 9.371 km/s; correct/own-velocity rate 4.01
--- other neglected effects (rough) ---
Transverse plateau input: 4.5 THz
Rate factor from transverse dispersion: 1.150
Umklapp inputs: B 2e-19 s/K, C 150 K
Umklapp rate at 20 K: 0.35 per us; at 300 K: 5747 per us
Decay input at 1 THz: 0.1 per us; decay rate here: 3.2 per us
Next order in mass deviation: about 0.8 %
```
